# A Steric Upper Bound on Growth per Cycle in Atomic Layer Deposition: test program

```python
"""Steric upper bound on growth per cycle (GPC) in atomic layer deposition.

Result under test:  g <= 2 m / (sqrt(3) d^2 n_M)
  g    film thickness added per cycle
  m    metal atoms finally deposited per adsorbed molecule
  d    diameter of the disc blocked by the retained fragment
  n_M  metal atoms per volume of film
Packing tests use d = 1; the worked example uses nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.spatial import Delaunay

ROOT3 = np.sqrt(3.0)


def disc_limit(diameter):
    """Largest number of equal discs per area."""
    return 2.0 / (ROOT3 * diameter**2)


def wrap(delta, box):
    return delta - box * np.round(delta / box)


def saturated_packing(box, rng):
    """Random sequential adsorption of unit discs until no disc fits.

    Squares that may still hold a centre are kept, sampled and subdivided;
    a square is dropped once it lies wholly within reach of one disc.
    """
    size = 0.5
    ticks = np.arange(int(round(box / size))) * size
    squares = np.array([(x, y) for x in ticks for y in ticks])
    centres = np.empty((0, 2))
    while len(squares):
        for _ in range(len(squares)):
            trial = squares[rng.integers(len(squares))] + size * rng.random(2)
            delta = wrap(centres - trial, box)
            if not np.any((delta**2).sum(axis=1) < 1.0):
                centres = np.vstack([centres, trial])
        size /= 2
        squares = np.vstack([squares + size * np.array(s)
                             for s in ((0, 0), (0, 1), (1, 0), (1, 1))])
        middle = squares + size / 2
        far = np.abs(wrap(middle[:, None, :] - centres[None], box)) + size / 2
        squares = squares[~np.any((far**2).sum(axis=2) < 1.0, axis=1)]
    return centres


def triangle_measures(corners):
    """Area, circumradius and largest angle (degrees) of triangles."""
    sides = np.sort(np.linalg.norm(corners - np.roll(corners, 1, axis=1),
                                   axis=2), axis=1)
    u = corners[:, 1] - corners[:, 0]
    v = corners[:, 2] - corners[:, 0]
    area = 0.5 * np.abs(u[:, 0] * v[:, 1] - u[:, 1] * v[:, 0])
    radius = sides.prod(axis=1) / (4 * np.maximum(area, 1e-300))
    a, b, c = sides.T
    angle = np.degrees(np.arccos(np.clip((a*a + b*b - c*c) / (2*a*b), -1, 1)))
    return area, radius, angle


# --- Triangle argument on saturated random packings
rng = np.random.default_rng(7)
box = 20.0
coverages, min_area, max_radius, max_angle = [], np.inf, 0.0, 0.0
for run in range(4):
    centres = saturated_packing(box, rng)
    images = np.vstack([centres + box * np.array((i, j))
                        for i in (-1, 0, 1) for j in (-1, 0, 1)])
    corners = images[Delaunay(images).simplices]
    centroid = corners.mean(axis=1)
    inside = np.all((centroid >= 0) & (centroid < box), axis=1)
    area, radius, angle = triangle_measures(corners[inside])
    assert inside.sum() == 2 * len(centres)
    assert abs(area.sum() / box**2 - 1) < 1e-9
    min_area = min(min_area, area.min())
    max_radius = max(max_radius, radius.max())
    max_angle = max(max_angle, angle.max())
    coverages.append(len(centres) * np.pi / 4 / box**2)
assert min_area >= ROOT3 / 4 - 1e-9
assert max_radius < 1 + 1e-9
assert max_angle < 120 + 1e-6
hex_coverage = disc_limit(1.0) * np.pi / 4
jam_coverage = np.mean(coverages)
assert 0.25 < jam_coverage < hex_coverage

# Without saturation the area inequality can fail: two unit sides at 150 deg
bent = np.array([[[0, 0], [1, 0],
                  [np.cos(np.radians(150)), np.sin(np.radians(150))]]])
bent_area, bent_radius, _ = triangle_measures(bent)
assert bent_area[0] < ROOT3 / 4 and bent_radius[0] > 1

# --- Scan of plane lattices with basis (1,0), (x,y): none beats the limit
X, Y = np.meshgrid(np.linspace(0, 0.5, 101), np.linspace(0.5, 1.5, 1001))
shortest2 = np.full(X.shape, np.inf)
for i in range(-3, 4):
    for j in range(-3, 4):
        if (i, j) != (0, 0):
            shortest2 = np.minimum(shortest2, (i + j * X)**2 + (j * Y)**2)
best_lattice = (shortest2 / Y).max()      # discs per area for unit diameter
assert best_lattice <= disc_limit(1.0) + 1e-12
assert best_lattice > disc_limit(1.0) * 0.999


# --- Finite squares: explicit count of a hexagonal patch
def hex_count(length):
    total, row = 0, 0
    while row * ROOT3 / 2 <= length + 1e-12:
        x = np.arange(int(length) + 2) + 0.5 * (row % 2)
        total += int(np.sum(x <= length + 1e-12))
        row += 1
    return total


for length in np.arange(1.0, 40.0, 0.37):
    assert hex_count(length) <= (length + 1)**2 * disc_limit(1.0)
small_square_count = hex_count(3.0)
assert small_square_count > 9 * disc_limit(1.0)   # edge term is needed

# --- Unequal discs: small discs in the gaps of a hexagonal layer
small = 2 / ROOT3 - 1
basis = [((0.0, 0.0), 1.0), ((0.5, ROOT3 / 6), small),
         ((1.0, ROOT3 / 3), small)]
for p, dp in basis:
    for q, dq in basis:
        for i in range(-3, 4):
            for j in range(-3, 4):
                shift = np.array((i + 0.5 * j, ROOT3 / 2 * j))
                gap = np.linalg.norm(np.array(q) + shift - np.array(p))
                if gap > 1e-9:
                    assert gap >= (dp + dq) / 2 - 1e-9
cell = ROOT3 / 2
mixed_number = len(basis) / cell
mean_disc = np.mean([np.pi / 4 * dd**2 for _, dd in basis])
mixed_coverage = mixed_number * mean_disc
assert mixed_number > hex_coverage / mean_disc    # naive limit is broken
assert mixed_number <= min(1 / mean_disc, disc_limit(small))

# --- Worked example (round model inputs)
d = 0.60                  # nm, fragment with two ligands
d_one = 0.45              # nm, fragment with one ligand
d_intact = 0.75           # nm, intact precursor
m = 1
rho, rho_low = 9.7, 9.0   # g/cm3
temperature = 520.0       # K
mass_formula = 178.486 + 2 * 15.999   # u, HfO2


def metal_density(density):
    """Metal atoms per nm3 for one metal atom per formula unit."""
    return density / mass_formula * const.N_A * 1e-21


n_metal = metal_density(rho)
number = disc_limit(d)
gpc = m * number / n_metal
gpc_area = m / (np.pi / 4 * d**2) / n_metal

# GPC again from the mass of counted formula units on a large square
side = 400.0
mass_kg = hex_count(side) * m * mass_formula * const.atomic_mass
gpc_mass = mass_kg / ((side * d * 1e-9)**2 * rho * 1e3) * 1e9
assert abs(gpc_mass / gpc - 1) < 2.5 / side       # edge of finite square

# --- Neglected effects
gpc_intact = m * disc_limit(d_intact) / n_metal
gpc_one = m * disc_limit(d_one) / n_metal
share_one = 0.30
mean_area = np.pi / 4 * ((1 - share_one) * d**2 + share_one * d_one**2)
gpc_mixed = m * min(1 / mean_area, disc_limit(d_one)) / n_metal
gpc_soft = m * disc_limit(0.95 * d) / n_metal
gpc_light = m * number / metal_density(rho_low)
gpc_jam = m * jam_coverage / (np.pi / 4 * d**2) / n_metal
hydroxyl, released = 5.0, 2
gpc_sites = m * hydroxyl / released / n_metal

rms, wavelength = 0.3, 20.0                       # nm, sinusoidal surface
q = 2 * np.pi / wavelength
arc = quad(lambda x: np.sqrt(1 + 2 * (rms * q * np.cos(q * x))**2),
           0, wavelength)[0] / wavelength
assert abs((arc - 1) / (rms**2 * q**2 / 2) - 1) < 0.02
feature = 100.0
edge_gain = (1 + d / feature)**2 - 1

pressure_torr, gap_m, purge, tau = 0.1, 0.01, 5.0, 0.5
gas_start = (pressure_torr * const.torr * gap_m
             / (const.k * temperature) * 1e-18)   # molecules per nm2
gas_left = gas_start * np.exp(-purge / tau)
steps, stepped = 100000, gas_start
for _ in range(steps):
    stepped -= stepped * purge / steps / tau
assert abs(stepped / gas_left - 1) < 2e-3         # first-order time step
purge_needed = tau * np.log(gas_start / (0.01 * number))


def percent(value):
    return 100 * (value / gpc - 1)


print("PACKING TESTS (disc diameter = 1)")
print(f"smallest triangle area found        {min_area:.4f}")
print(f"lower limit sqrt(3)/4               {ROOT3/4:.4f}")
print(f"largest circumradius found          {max_radius:.4f}")
print(f"largest angle found                 {max_angle:.2f} deg")
print(f"bent triangle: area, circumradius   "
      f"{bent_area[0]:.4f}, {bent_radius[0]:.4f}")
print(f"best lattice in scan, discs/area    {best_lattice:.4f}")
print(f"limit 2/sqrt(3), discs/area         {disc_limit(1.0):.4f}")
print(f"hexagonal coverage                  {hex_coverage:.4f}")
print(f"random jamming coverage, mean of 4  {jam_coverage:.3f}")
print(f"its lowest and highest run          "
      f"{min(coverages):.3f}, {max(coverages):.3f}")
print(f"3x3 square: count, no-edge limit    "
      f"{small_square_count}, {9*disc_limit(1.0):.2f}")
print(f"3x3 square: limit with edge         {16*disc_limit(1.0):.2f}")
print(f"unequal discs: small diameter       {small:.4f}")
print(f"unequal discs: coverage             {mixed_coverage:.4f}")
print("EXAMPLE INPUTS")
print(f"diameter two-ligand fragment        {d:.2f} nm")
print(f"diameter one-ligand fragment        {d_one:.2f} nm")
print(f"diameter intact precursor           {d_intact:.2f} nm")
print(f"metal atoms per molecule            {m}")
print(f"film density, formula mass          "
      f"{rho:.1f} g/cm3, {mass_formula:.3f} u")
print(f"temperature                         {temperature:.0f} K")
print("EXAMPLE RESULTS")
print(f"area per fragment, hexagonal        {1/number:.4f} nm2")
print(f"fragments per area, limit           {number:.3f} per nm2")
print(f"metal density of film               {n_metal:.2f} per nm3")
print(f"GPC bound                           {gpc:.4f} nm/cycle")
print(f"GPC bound, converted                {10*gpc:.3f} angstrom/cycle")
print(f"GPC from counted mass               {gpc_mass:.4f} nm/cycle")
print(f"GPC bound from disc area only       {gpc_area:.4f} nm/cycle")
print(f"GPC from intact size (no bound)     {gpc_intact:.4f} nm/cycle")
print(f"two-metal break-even diameter       {np.sqrt(2)*d:.3f} nm")
print("NEGLECTED EFFECTS (GPC in nm/cycle, change of bound)")
print(f"all fragments lose one more ligand  "
      f"{gpc_one:.4f}, {percent(gpc_one):+.1f} %")
print(f"share {share_one:.2f} loses one more ligand    "
      f"{gpc_mixed:.4f}, {percent(gpc_mixed):+.1f} %")
print(f"contact diameter 5 % smaller        "
      f"{gpc_soft:.4f}, {percent(gpc_soft):+.1f} %")
print(f"film density {rho_low:.1f} g/cm3              "
      f"{gpc_light:.4f}, {percent(gpc_light):+.1f} %")
print(f"random jamming                      "
      f"{gpc_jam:.4f}, {percent(gpc_jam):+.1f} %")
print(f"{hydroxyl:.1f} OH per nm2, {released} used each        "
      f"{gpc_sites:.4f}, {percent(gpc_sites):+.1f} %")
print(f"OH density where limits meet        {released*number:.2f} per nm2")
print(f"roughness rms, wavelength           {rms:.1f}, {wavelength:.0f} nm")
print(f"roughness, extra area               {100*(arc-1):.2f} %")
print(f"edge term, {feature:.0f} nm square            {100*edge_gain:.2f} %")
print(f"precursor pressure, gas gap         "
      f"{pressure_torr:.1f} Torr, {100*gap_m:.0f} cm")
print(f"purge time, decay time              {purge:.1f}, {tau:.1f} s")
print(f"gas above wafer before purge        {gas_start:.2f} per nm2")
print(f"gas above wafer after purge         {gas_left:.2e} per nm2")
print(f"leftover gas / fragment limit       {100*gas_left/number:.3f} %")
print(f"purge time for 1 % leftover         {purge_needed:.2f} s")
print("OK")
```

It prints:

```
PACKING TESTS (disc diameter = 1)
smallest triangle area found        0.4456
lower limit sqrt(3)/4               0.4330
largest circumradius found          0.9994
largest angle found                 115.49 deg
bent triangle: area, circumradius   0.2500, 1.9319
best lattice in scan, discs/area    1.1547
limit 2/sqrt(3), discs/area         1.1547
hexagonal coverage                  0.9069
random jamming coverage, mean of 4  0.547
its lowest and highest run          0.544, 0.554
3x3 square: count, no-edge limit    14, 10.39
3x3 square: limit with edge         18.48
unequal discs: small diameter       0.1547
unequal discs: coverage             0.9503
EXAMPLE INPUTS
diameter two-ligand fragment        0.60 nm
diameter one-ligand fragment        0.45 nm
diameter intact precursor           0.75 nm
metal atoms per molecule            1
film density, formula mass          9.7 g/cm3, 210.484 u
temperature                         520 K
EXAMPLE RESULTS
area per fragment, hexagonal        0.3118 nm2
fragments per area, limit           3.208 per nm2
metal density of film               27.75 per nm3
GPC bound                           0.1156 nm/cycle
GPC bound, converted                1.156 angstrom/cycle
GPC from counted mass               0.1157 nm/cycle
GPC bound from disc area only       0.1274 nm/cycle
GPC from intact size (no bound)     0.0740 nm/cycle
two-metal break-even diameter       0.849 nm
NEGLECTED EFFECTS (GPC in nm/cycle, change of bound)
all fragments lose one more ligand  0.2055, +77.8 %
share 0.30 loses one more ligand    0.1467, +26.9 %
contact diameter 5 % smaller        0.1281, +10.8 %
film density 9.0 g/cm3              0.1246, +7.8 %
random jamming                      0.0698, -39.6 %
5.0 OH per nm2, 2 used each        0.0901, -22.1 %
OH density where limits meet        6.42 per nm2
roughness rms, wavelength           0.3, 20 nm
roughness, extra area               0.44 %
edge term, 100 nm square            1.20 %
precursor pressure, gas gap         0.1 Torr, 1 cm
purge time, decay time              5.0, 0.5 s
gas above wafer before purge        18.57 per nm2
gas above wafer after purge         8.43e-04 per nm2
leftover gas / fragment limit       0.026 %
purge time for 1 % leftover         3.18 s
OK
```
